# Phosphorus Dose in Silicon When Diffusivity Depends on Concentration

## Problem

A thick silicon wafer, free of phosphorus at the start, is kept at 1273 K for one hour. During that time its surface is held at a phosphorus concentration \(C_s=10^{20}\ \mathrm{cm^{-3}}\). The phosphorus moves by pairing with point defects that are neutral, singly negative or doubly negative, and its diffusivity is

\[
D(n)=D_0+D_1\frac{n}{n_i}+D_2\left(\frac{n}{n_i}\right)^2 .
\]

Here \(n\) is the local electron density and \(n_i\) its value in undoped silicon at the same temperature. Take \(D_0=10^{-14}\), \(D_1=6\times10^{-16}\) and \(D_2=2\times10^{-16}\ \mathrm{cm^2/s}\), with \(n_i=10^{19}\ \mathrm{cm^{-3}}\). The last three are rough typical values.

(a) How many phosphorus atoms enter through each square centimetre?

(b) Suppose instead that \(10^{-14}\ \mathrm{cm^2/s}\) is the diffusivity at the surface concentration, and that \(D\) falls in proportion to \(C\), or to \(C^2\). What is the dose then?

## A tempting solution

The coefficients \(D_1\) and \(D_2\) are 6% and 2% of \(D_0\), so drop them and treat \(D=D_0\) as constant. The diffusion equation is then \(\partial C/\partial t=D\,\partial^2C/\partial x^2\), with \(x\) the depth.

Try \(C=C_s\,g(y)\) with \(y=x/(2\sqrt{Dt})\). Since \(\partial y/\partial t=-y/(2t)\) and \(\partial y/\partial x=1/(2\sqrt{Dt})\),

\[
-\frac{y}{2t}\,g'=D\,\frac{g''}{4Dt}
\quad\Longrightarrow\quad g''=-2y\,g' .
\]

Hence \(g'=A e^{-y^2}\). The conditions \(g(0)=1\) and \(g(\infty)=0\) require \(A\sqrt\pi/2=-1\), so \(A=-2/\sqrt\pi\) and \(g=\operatorname{erfc}y\). The dose is the area under the profile. Integrating by parts, with a boundary term that vanishes at both ends,

\[
Q=2C_s\sqrt{Dt}\int_0^\infty\operatorname{erfc}y\,dy
=2C_s\sqrt{Dt}\int_0^\infty\frac{2y}{\sqrt\pi}e^{-y^2}dy
=2C_s\sqrt{\frac{Dt}{\pi}} .
\]

With \(\sqrt{Dt}=\sqrt{10^{-14}\times3600}\ \mathrm{cm}=6.0\times10^{-6}\ \mathrm{cm}\),

\[
Q=1.128\times10^{20}\times6.0\times10^{-6}\ \mathrm{cm^{-2}}
=6.8\times10^{14}\ \mathrm{cm^{-2}} .
\]

## Where it fails

The formula and the arithmetic are correct for a constant diffusivity of \(10^{-14}\ \mathrm{cm^2/s}\). The fault is in dropping \(D_1\) and \(D_2\): they are multiplied by powers of \(n/n_i\), which is not near 1 under the surface.

Assume that every phosphorus atom is ionised and that the silicon is locally neutral. Then \(n=C+p\), and the hole density is \(p=n_i^2/n\) for a non-degenerate electron gas. This gives \(n^2-Cn-n_i^2=0\), whose positive root is

\[
n=\tfrac12(C+R),\qquad R=\sqrt{C^2+4n_i^2}.
\]

At the surface \(n/n_i=10.1\). In units of \(10^{-14}\ \mathrm{cm^2/s}\) the three terms of \(D\) are 1.00, 0.61 and 2.04. The coefficient that looked smallest supplies the largest term, and \(D=3.6\times10^{-14}\ \mathrm{cm^2/s}\).

There is a second omission: the flux is not simply \(-D(n)\,dC/dx\). The number of pairs depends on \(n\) as well as on \(C\), and charged pairs also drift in an electric field. This field \(E\) arises because electrons tend to spread ahead of the donors; it pulls positive charges inward and pushes negative ones outward. With no net electron current, drift balances diffusion and \(qE/kT=-d\ln n/dx\), where \(q\) is the elementary charge.

Consider pairs of a donor with a defect of charge \(-j\). In local equilibrium their concentration is \(P_j=K_jCn^j\), and their charge is \(1-j\). If \(d_j\) is their diffusivity, diffusion and drift give the flux

\[
J_j=-d_j\left[\frac{dP_j}{dx}+(1-j)P_j\frac{d\ln n}{dx}\right].
\]

The derivative of \(P_j\) is \(K_jn^j\,[\,dC/dx+jC\,d\ln n/dx\,]\). The terms containing \(j\) cancel:

\[
J_j=-d_jK_jn^j\left[\frac{dC}{dx}+C\frac{d\ln n}{dx}\right].
\]

The bracket is the same for every \(j\), and the prefactors add up to \(D(n)\). Since \(dn/dC=\tfrac12(1+C/R)=n/R\), the total flux is

\[
J=-D(n)\,h\,\frac{dC}{dx},\qquad h=1+\frac{C}{R}.
\]

The factor \(h\) rises from 1 in dilute material towards 2 for \(C\gg n_i\). At the surface \(h=1.98\), so the effective diffusivity there is \(7.2\times10^{-14}\ \mathrm{cm^2/s}\). At \(C\to0\) it is \(D_0+D_1+D_2=1.08\times10^{-14}\ \mathrm{cm^2/s}\). From here on \(D(C)\) denotes this effective diffusivity, field included.

## The right solution

**Time dependence.** The equation to solve is \(\partial C/\partial t=\partial_x[D(C)\,\partial_xC]\). Let \(C\) depend on \(\varphi=x/\sqrt t\) alone. Then \(\partial_tC=-(\varphi/2t)\,dC/d\varphi\), each \(\partial_x\) brings a factor \(t^{-1/2}\), and

\[
-\frac{\varphi}{2}\frac{dC}{d\varphi}=\frac{d}{d\varphi}\left(D\frac{dC}{d\varphi}\right),
\qquad C(0)=C_s,\quad C(\infty)=0 .
\]

The second condition covers both the clean start (\(t\to0\)) and the clean interior (\(x\to\infty\)). Time has dropped out, so \(Q=\sqrt t\int_0^\infty C\,d\varphi\) grows as \(\sqrt t\) for any law \(D(C)\), provided that temperature and surface concentration stay fixed. The law changes the coefficient.

**An equation for the coefficient.** The profile falls steadily, so \(\varphi\) can be read as a function of \(C\), and the area under the curve can be summed in horizontal strips. Define

\[
F(C)=\int_0^C\varphi\,dC',\qquad F'=\varphi,\qquad F''=\frac{d\varphi}{dC},\qquad Q=\sqrt t\,F(C_s).
\]

Integrate the profile equation from \(\varphi\) to infinity. On the left, \(C'\) runs from \(C\) down to 0, which reverses the sign and gives \(+F/2\). On the right, the flux vanishes at infinity, which leaves \(-D\,dC/d\varphi=-D/F''\). Therefore

\[
F\,F''=-2D(C),\qquad F(0)=0,\qquad F'(C_s)=0 .
\]

The last condition says that the surface lies at \(\varphi=0\).

For constant \(D\) the earlier result must return. With \(C=C_s\operatorname{erfc}y\) and \(\varphi=2\sqrt D\,y\), the integral is \(F=2C_s\sqrt{D/\pi}\,e^{-y^2}\). Also \(F''=2\sqrt D\,/(dC/dy)=-\sqrt{\pi D}\,e^{y^2}/C_s\). The product is \(-2D\), and \(F(C_s)\), taken at \(y=0\), reproduces \(Q=2C_s\sqrt{Dt/\pi}\).

**Ordering of doses.** Let \(D_a(C)\le D_b(C)\) at every concentration, both positive for \(C>0\), with solutions \(F_a\) and \(F_b\). Suppose that \(F_a-F_b\) were positive somewhere. It vanishes at \(C=0\), so it would have a positive maximum at some \(C>0\). Its slope is zero there, even if the maximum lies at \(C_s\), because both slopes vanish at that end. But at that point \(F_a>F_b>0\), so

\[
(F_a-F_b)''=\frac{2D_b}{F_b}-\frac{2D_a}{F_a}>0 ,
\]

which belongs to a minimum. The supposition is false, and \(Q_a\le Q_b\).

The dose therefore lies between the constant-\(D\) doses for the smallest and the largest diffusivity in the profile. In this problem \(D(C)\) rises with \(C\), so its extremes are the two values found above:

\[
7.0\times10^{14}\ \mathrm{cm^{-2}}<Q<1.82\times10^{15}\ \mathrm{cm^{-2}} .
\]

The tempting answer lies below the lower bound, so it is excluded before any profile has been computed.

**Answer to (a).** The integrated equation, taken at the surface, gives \(-D\,dC/d\varphi=F(C_s)/2\). A trial value of \(F(C_s)\) thus fixes the starting slope. One integrates the profile equation outward and adjusts the trial value until \(C\) tends to zero at large \(\varphi\). The result is

\[
Q=1.44\times10^{15}\ \mathrm{cm^{-2}},
\]

which is 2.1 times the tempting answer. A direct solution in \(x\) and \(t\), which makes no use of \(\varphi\), gives the same dose to the digits shown. With the flux taken as \(-D(n)\,dC/dx\), that is with \(h=1\), the dose would be \(1.04\times10^{15}\ \mathrm{cm^{-2}}\), so both omissions matter. This is not the dose for \(E=0\). Without a field the pairs would still diffuse down their own gradients, and the \(j\)-th term of \(D\) would carry the factor \(1+jC/R\) in place of \(h\): smaller than \(h\) for \(j=0\), equal to it for \(j=1\), larger for \(j=2\). With the present coefficients these changes nearly cancel and the dose would again be \(1.44\times10^{15}\ \mathrm{cm^{-2}}\), so the step from \(1.04\) to \(1.44\times10^{15}\ \mathrm{cm^{-2}}\) should not be credited to drift in the field.

The profile also changes shape. The depth at which \(C\) has fallen to 1% of \(C_s\) grows from 219 nm for constant \(D_0\) to 323 nm. That is a factor of 1.5, while the dose grows by 2.1, so the profile is fuller. The slope is the flux divided by \(D\). Compare, at equal concentration, with the constant-\(D\) profile of the same dose, for which \(D=4.5\times10^{-14}\ \mathrm{cm^2/s}\). The two surface fluxes are equal, and this profile is flatter above about \(0.6\,C_s\). Below that it is steeper: its flux is smaller there, but its diffusivity is smaller by a larger factor.

**Answer to (b).** Let \(D=D_s(C/C_s)^m\), with \(D_s=10^{-14}\ \mathrm{cm^2/s}\). Put \(c=C/C_s\) and \(F=C_s\sqrt{D_s}\,f(c)\). Then \(F''=\sqrt{D_s}\,f''/C_s\), and

\[
f f''=-2c^m,\quad f(0)=0,\quad f'(1)=0,\qquad Q=S_m\,C_s\sqrt{D_st},\quad S_m=f(1).
\]

For \(m>0\) one numerical integration is enough. Solve \(GG''=-2c^m\) from \(G(0)=0\), \(G'(0)=1\) until the slope reaches zero, at \(c=s\). The function \(f(c)=k\,G(sc)\) obeys \(ff''=-2k^2s^{2+m}c^m\), so \(k=s^{-1-m/2}\) makes it the required solution, and \(S_m=k\,G(s)\). With \(C_s\sqrt{D_st}=6.0\times10^{14}\ \mathrm{cm^{-2}}\):

- \(m=1\): \(S_1=0.8875\), so \(Q=5.3\times10^{14}\ \mathrm{cm^{-2}}\).
- \(m=2\): \(S_2=0.753\), so \(Q=4.5\times10^{14}\ \mathrm{cm^{-2}}\).

Both lie below the constant-\(D\) dose, as the ordering requires. These profiles also end at a sharp front, at 97 nm and 65 nm. Near \(c=0\) a finite slope \(f'(0)=a\) gives \(f\approx ac\) and \(f''\approx-2c^{m-1}/a\). This can be integrated down to \(c=0\) when \(m>0\), so the slope \(a\), which is the scaled front position, stays finite. For \(m=0\) the integral diverges, and the profile has a tail without an end.

The two parts together show that a quoted diffusivity must come with the concentration at which it holds. Suppose that the effective diffusivity depends only on the local concentration and rises with it. The constant-\(D\) formula then gives a lower bound on the dose when it is fed the dilute value, and an upper bound when it is fed the surface value. The factor \(h\) must be included: in part (a) the surface value of \(D(n)\) alone, \(3.6\times10^{-14}\ \mathrm{cm^2/s}\), would give \(1.3\times10^{15}\ \mathrm{cm^{-2}}\), which is less than the true dose.

## The model beside real phosphorus diffusion

The value of \(D_0\) is of the size of the dilute diffusivity of phosphorus in silicon near 1273 K, and \(10^{20}\ \mathrm{cm^{-3}}\) is a realistic level for a heavily doped n-type layer. The second digit of the dose should not be trusted. With \(D_0\), \(D_1\) and \(D_2\) held fixed, changing \(n_i\) by 20% moves the dose between \(1.3\times10^{15}\) and \(1.6\times10^{15}\ \mathrm{cm^{-2}}\), the smaller \(n_i\) giving the larger dose. Values of \(n_i\) in use at this temperature spread more widely than that: \(7.1\times10^{18}\ \mathrm{cm^{-3}}\), a common one, gives about \(1.75\times10^{15}\ \mathrm{cm^{-2}}\). With a rough activation energy of 3.7 eV, a furnace 10 K too hot raises a diffusivity by 30%, and a constant-\(D\) dose by 14%. The electron gas at the surface is also mildly degenerate. A first-order correction, which replaces \(n\) by \(n\,e^{n/(\sqrt8N_c)}\) in the diffusivity and in the field, with a band density of states \(N_c=2.5\times10^{20}\ \mathrm{cm^{-3}}\), raises the dose to about \(1.6\times10^{15}\ \mathrm{cm^{-2}}\).

Three of the assumptions not sized here deserve mention. Point defects are taken to be in equilibrium, whereas phosphorus diffusing in at high concentration can generate excess self-interstitials, which speed up the dilute part and produce a deep tail. Phosphorus is taken not to cluster. Finally, the surface is taken to reach \(C_s\) at once, although the flux this demands diverges as \(t^{-1/2}\) at the start; a source of finite strength keeps the surface below \(C_s\) for a while and lowers the dose. The numerical output below lists the values used; its label "without field" means \(h=1\).

## Numbers as computed

```
INPUTS
surface concentration: 1e+20 cm^-3
given diffusivity: 1e-14 cm^2/s
time: 3600 s
CONSTANT D
diffusion length sqrt(D t): 60 nm
dose from formula: 6.77e+14 cm^-2
dose from finite volumes: 6.77e+14 cm^-2
surface flux after one hour: 9.403e+10 cm^-2 s^-1
depth where C = 0.01 Cs: 218.6 nm
POWER LAWS, given D taken at the surface
coefficient S_0: 1.128
coefficient S_1: 0.8875
coefficient S_2: 0.7531
dose for D proportional to C: 5.325e+14 cm^-2
same, finite volumes: 5.325e+14 cm^-2
dose for D proportional to C^2: 4.518e+14 cm^-2
same, finite volumes: 4.518e+14 cm^-2
front depth for D proportional to C: 96.97 nm
front depth for D proportional to C^2: 65.42 nm
dose ratio t/4 to t, D proportional to C: 0.4999
PHOSPHORUS IN SILICON, rough parameters, given D taken as D0
temperature: 1273 K
ni: 1e+19 cm^-3
D1: 6e-16 cm^2/s
D2: 2e-16 cm^2/s
surface n/ni: 10.1
surface D without field: 3.646e-14 cm^2/s
surface field factor h: 1.981
surface D with field: 7.221e-14 cm^2/s
effective D at C = 0: 1.08e-14 cm^2/s
dose without field: 1.038e+15 cm^-2
dose with field: 1.441e+15 cm^-2
same, finite volumes: 1.441e+15 cm^-2
ratio to constant-D dose: 2.128
lower bound on dose: 7.036e+14 cm^-2
upper bound on dose: 1.819e+15 cm^-2
constant D giving the same dose: 4.53e-14 cm^2/s
depth where C = 0.01 Cs: 322.8 nm
NEGLECTED EFFECTS
density-of-states mass (rough): 1.1 electron masses
band density of states: 2.531e+20 cm^-3
surface activity factor from degeneracy: 1.151
dose with degeneracy: 1.564e+15 cm^-2
dose with ni 20% higher: 1.324e+15 cm^-2
dose with ni 20% lower: 1.625e+15 cm^-2
activation energy (rough): 3.7 eV
factor in D for 10 K hotter: 1.301
factor in constant-D dose for 10 K hotter: 1.14
```
